# Energy of converting a silicon vacancy into a vacancy–antisite pair in SiC

## What the formula prevents

A silicon vacancy in SiC can change into a carbon vacancy next to a carbon antisite. If the two defects are compared in their neutral states alone, the model worked out below gives the pair an advantage of 0.58 eV at every doping. With the stable charge states included, the same model makes the pair less stable than the vacancy by 1.04 eV in n-type material with the Fermi level 2.9 eV above the valence edge (0.3 eV below the conduction edge, which is light doping at room temperature). The opposite mistake is to attach a carbon or silicon chemical potential to the conversion, which makes the answer vary with growth conditions when no atom has entered or left the crystal.

The quantity to implement is a difference of two formation energies at the same Fermi level. The atomic chemical potentials cancel from it. The Fermi level cancels when the two charges are equal, and otherwise remains.

## Definitions and the atom count

Let $V_{\rm Si}$ be the silicon vacancy and let P be the pair $V_{\rm C}$–$C_{\rm Si}$. The charge $q$ is in units of the elementary charge and is positive when electrons are missing. The Fermi level $E_F$ is measured from the valence edge $E_V$. Energies are in eV.

For a defect D in charge state $q$, the formation energy is

$$
E_f(D,q)=E_{\rm tot}(D,q)-E_{\rm bulk}-n_{\rm Si}\mu_{\rm Si}-n_{\rm C}\mu_{\rm C}+q(E_V+E_F).
$$

Here $n_i$ is the number of atoms of kind $i$ added to the perfect crystal, negative if atoms are removed. An added atom is taken from its reservoir, hence the minus sign. A positive defect has given $q$ electrons to the electron reservoir, each at energy $E_V+E_F$, hence the plus sign. The defects are taken as dilute, and the total energies as free of errors from periodic images.

Making $V_{\rm Si}$ removes one silicon atom:

$$
(n_{\rm Si},n_{\rm C})_V=(-1,0).
$$

To make P from it, a neighbouring carbon atom moves into the empty silicon site. It leaves a vacancy on its old site and becomes an antisite on the new one. The number of carbon atoms is unchanged, so

$$
(n_{\rm Si},n_{\rm C})_P=(-1,0).
$$

## The conversion energy

Let the vacancy start with charge $q$ and the pair end with charge $q'$. The two formation energies are

$$
E_f(V,q)=E_{\rm tot}(V,q)-E_{\rm bulk}+\mu_{\rm Si}+q(E_V+E_F),
$$

$$
E_f(P,q')=E_{\rm tot}(P,q')-E_{\rm bulk}+\mu_{\rm Si}+q'(E_V+E_F).
$$

Subtracting the first from the second removes $E_{\rm bulk}$ and $\mu_{\rm Si}$:

$$
\boxed{\Delta E=E_{\rm tot}(P,q')-E_{\rm tot}(V,q)+(q'-q)(E_V+E_F)}
$$

At fixed charges,

$$
\left(\frac{\partial\Delta E}{\partial\mu_i}\right)_{E_F}=0,\qquad
\frac{\partial\Delta E}{\partial E_F}=q'-q.
$$

The condition of fixed $E_F$ in the first derivative matters, as the growth case below shows.

The cancellation follows from equal composition. It does not hold for every pair of vacancies: a carbon vacancy has $(n_{\rm Si},n_{\rm C})=(0,-1)$, so $E_f(V_{\rm C})-E_f(V_{\rm Si})$ contains $\mu_{\rm C}-\mu_{\rm Si}$.

## Separating the hop from the charge transfer

Let $e_D(s)$ be the formation energy in charge state $s$ at $E_F=0$. The charge states $s+1$ and $s$ have equal formation energies when

$$
e_D(s+1)+(s+1)E_F=e_D(s)+sE_F .
$$

Solving for $E_F$ gives the charge level

$$
\varepsilon_D(s+1/s)=e_D(s)-e_D(s+1).
$$

Releasing one electron takes the defect from $s$ to $s+1$ and costs

$$
e_D(s+1)-e_D(s)+E_F=E_F-\varepsilon_D(s+1/s).
$$

For $q'>q$, the conversion can therefore be written as a hop at fixed charge followed by release of electrons from the pair:

$$
\Delta E=[e_P(q)-e_V(q)]+\sum_{s=q}^{q'-1}[E_F-\varepsilon_P(s+1/s)].
$$

The first bracket contains neither $\mu_i$ nor $E_F$. The sum has $q'-q$ terms and carries the whole Fermi-level dependence. If $q'<q$, electrons are captured and each corresponding term changes sign. This is an energy balance between end states; it does not say when the electrons leave during the motion.

## Stable charge states

At zero temperature each defect takes the charge that minimises its formation energy. For negative $q$, adding the level differences from the neutral state gives

$$
e_D(q)+qE_F-e_D(0)=\sum_{s=q}^{-1}[\varepsilon_D(s+1/s)-E_F].
$$

For positive $q$,

$$
e_D(q)+qE_F-e_D(0)=\sum_{s=0}^{q-1}[E_F-\varepsilon_D(s+1/s)].
$$

Suppose the levels rise in order as electrons are added. The minimum then includes each negative term and no positive one. With $(x)_+=\max(x,0)$, the energy relative to the neutral defect is

$$
G_D(E_F)=-\sum_{s<0}[E_F-\varepsilon_D(s+1/s)]_+-\sum_{s\ge0}[\varepsilon_D(s+1/s)-E_F]_+ .
$$

Acceptor levels below $E_F$ and donor levels above it thus lower the energy. The conversion energy between stable states is

$$
\Delta E(E_F)=e_P(0)-e_V(0)+G_P(E_F)-G_V(E_F).
$$

It is continuous and made of straight pieces, with a change of slope where either defect changes charge. If the levels are out of order (negative effective repulsion), a charge state is skipped, and one should minimise $e_D(q)+qE_F$ directly.

## Finite temperature

Let $\nu$ run over the electronic states of a defect, with energy $E_\nu$ at $E_F=0$ and charge $q_\nu$. Vibrations are left out. Define

$$
Z_D=\sum_\nu e^{-(E_\nu+q_\nu E_F)/k_BT},\qquad F_D=-k_BT\ln Z_D,
$$

where $E_\nu$ includes the lattice and atomic-reservoir terms. Differentiation gives

$$
\frac{dF_D}{dE_F}=-\frac{k_BT}{Z_D}\sum_\nu\left(-\frac{q_\nu}{k_BT}\right)e^{-(E_\nu+q_\nu E_F)/k_BT}=\langle q\rangle_D .
$$

Hence $\Delta F=F_P-F_V$ has slope $\langle q\rangle_P-\langle q\rangle_V$. The factor containing $\mu_{\rm Si}$ is common to $Z_P$ and $Z_V$ and cancels.

Each silicon site has four carbon neighbours, so there are four placements of the pair for each placement of the vacancy. If the placements have equal energy, dilute equilibrium gives

$$
\frac{[P]}{[V_{\rm Si}]}=4e^{-\Delta F/k_BT}.
$$

## A model with numbers

The example uses round parameters in the rough regime of 4H-SiC, with a gap of 3.2 eV. It is a model of the mechanism, not a first-principles calculation.

**Lattice part.** Bond energies are 3.2 eV for Si–C and 3.1 eV for the stretched C–C bonds. The carbon atom that hops breaks three Si–C bonds and forms three C–C bonds, which costs

$$
3(3.2-3.1)=0.3\ {\rm eV}.
$$

**Electronic part.** Four dangling orbitals surround the empty site. For $V_{\rm Si}$ all four belong to carbon; for the pair, three belong to silicon and one to carbon. The Hamiltonian is

$$
H=\sum_{i\sigma}\epsilon_i n_{i\sigma}-t\sum_{i\ne j,\sigma}c^\dagger_{i\sigma}c_{j\sigma}+\sum_iU_in_{i\uparrow}n_{i\downarrow}+\frac W2q^2-\sum_i\epsilon_i .
$$

The last term refers the energy to one electron in each orbital. The orbital energies are 2.0 eV (Si) and 0.45 eV (C), the on-site repulsions 0.7 and 1.0 eV, $t=0.3$ eV and $W=0.5$ eV. A neutral defect has four electrons. Diagonalizing $H$ numerically in all its 256 states gives these levels in the gap:

| Level | $V_{\rm Si}$ (eV) | P (eV) |
|---|---:|---:|
| $(2+/+)$ | 0.174 | 1.107 |
| $(+/0)$ | 0.647 | 1.778 |
| $(0/-)$ | 1.493 | 2.719 |
| $(-/2-)$ | 2.500 | none |
| $(2-/3-)$ | 3.000 | none |

The neutral conversion energy, lattice part included, is $-0.583$ eV.

At $E_F=1.6$ eV the vacancy is singly negative and the pair singly positive. The level formula gives

$$
\Delta E=-0.583-(1.778-1.6)+(1.6-1.493)=-0.654\ {\rm eV}.
$$

Split into stages, the hop at charge $-1$ costs $+0.643$ eV, and releasing two electrons then gains 1.296 eV. Starting from the vacancy's stable charge of $-1$, the release of electrons is what makes the conversion favourable; at fixed charge $-1$ the pair would be the less stable defect. This split depends on the charge at which the hop is counted: between neutral defects the pair is favoured with no release at all.

At $E_F=2.9$ eV the charges are $-2$ and $-1$:

$$
\Delta E=-0.583-(2.9-2.719)+(2.9-1.493)+(2.9-2.500)=1.043\ {\rm eV}.
$$

At $E_F=0.3$ eV they are $+1$ and $+2$, and $\Delta E=-2.521$ eV. The sign changes where the pair is neutral and the vacancy singly negative:

$$
-0.583+(E_F-1.493)=0,\qquad E_F=2.076\ {\rm eV}.
$$

Below 0.174 eV both defects have charge $+2$. The slope vanishes there, and

$$
\Delta E=-0.583+(0.174+0.647)-(1.107+1.778)=-2.647\ {\rm eV}.
$$

This is the equal-charge limit, in which neither $\mu_i$ nor $E_F$ enters.

The charge difference at 1.6 eV can be traced in the model. If the three silicon orbital energies are lowered to the carbon value, with the silicon repulsion kept, the pair also takes charge $-1$. The higher silicon orbitals are thus what makes it positive at this Fermi level.

## Chemical potentials in the example

In the bond model, bulk SiC has four Si–C bonds per atom pair, so $\mu_{\rm Si}+\mu_{\rm C}=-12.8$ eV. The silicon-rich limit is $\mu_{\rm Si}=-2(2.3)=-4.6$ eV, from two Si–Si bonds of 2.3 eV per atom. A rough width of 0.6 eV puts the carbon-rich limit at $-5.2$ eV.

At $E_F=1.6$ eV, going from silicon-rich to carbon-rich lowers the formation energy of $V_{\rm Si}$ from 7.40 to 6.80 eV and that of P from 6.75 to 6.15 eV. Both move by 0.6 eV and their difference stays. The carbon vacancy instead rises from 3.14 to 3.74 eV, so its energy relative to $V_{\rm Si}$ changes by 1.2 eV.

## When growth conditions still matter

If a change of chemical potential also moves the Fermi level, the chain rule gives

$$
\frac{d\Delta F}{d\mu_{\rm C}}=(\langle q\rangle_P-\langle q\rangle_V)\frac{dE_F}{d\mu_{\rm C}}.
$$

Nitrogen on carbon sites is such a case. Placing it removes a carbon atom, adds a nitrogen atom and releases an electron. At fixed $\mu_{\rm N}$ and temperature, the density of ionised donors obeys

$$
N_D^+\propto e^{-(\mu_{\rm C}+E_F)/k_BT}.
$$

For nondegenerate electrons, $n\propto e^{E_F/k_BT}$. With holes and native defects neglected, neutrality is $n=N_D^+$. Equating the changes of the two exponents gives

$$
\delta E_F=-\delta\mu_{\rm C}-\delta E_F,\qquad \delta E_F=-\tfrac12\delta\mu_{\rm C}.
$$

Take growth at 2000 K, a donor density of $1.0\times10^{19}$ cm$^{-3}$ in the silicon-rich limit, and an effective density of states of $2\times10^{19}(T/300\,{\rm K})^{3/2}$ cm$^{-3}$ for each band. The gap is held at 3.2 eV. Solving neutrality numerically, holes included, gives $E_F=2.59$ eV. In the carbon-rich limit $\mu_{\rm C}$ is higher by 0.6 eV, the donor density falls to $1.75\times10^{18}$ cm$^{-3}$, and $E_F=2.29$ eV.

The conversion free energy falls from 0.833 to 0.465 eV. With $k_BT=0.172$ eV, the equilibrium ratio $[P]/[V_{\rm Si}]$ rises by a factor of about $e^{0.368/0.172}\approx8.5$. All of this comes through the Fermi level. In this fixed-gap model, the combined charge on $V_{\rm Si}$, P and $V_{\rm C}$ is below $10^{-4}$ of the electron density in both limits, so leaving these three defects out of neutrality is justified here. Other native defects are not included.

The fixed gap is a simplification. In real 4H-SiC the gap at 2000 K is smaller by roughly 0.7 eV, and $E_F=2.59$ eV would lie above the conduction edge. With the smaller gap, the same donor densities and native defects left out, the two Fermi levels become about 1.9 and 1.6 eV. The silicon-rich $\Delta F$ then lies between about 0 and 0.83 eV, depending on how far the valence edge moves relative to the defect levels. The factor between the two growth limits changes less, staying between about 8 and 11.

## Reading the model beside real SiC

The gap is typical of 4H-SiC near room temperature. The orbital parameters are round choices that place the levels in the gap, so the crossing at 2.08 eV is not a prediction. Relaxation of the atoms is missing. If it changed $\Delta E$ by $-0.5$ or $+0.5$ eV, the crossing would move to 2.54 or 1.68 eV. In 4H-SiC the four neighbour positions are also not all equivalent, so the factor 4 becomes a sum over configurations.

For an anneal at 1200 K, the model gives $[P]/[V_{\rm Si}]\approx10^{10.4}$, $10^{2.8}$ and $10^{-4.3}$ at $E_F=0.3$, 1.6 and 2.9 eV. These exponents are soft. A vibrational entropy difference of $3k_B$ would contribute 0.31 eV. The gap shrinks by roughly 0.36 eV between 300 and 1200 K. This would put $E_F=2.9$ eV slightly above the conduction edge, at an electron density near $2\times10^{20}$ cm$^{-3}$, so the last exponent describes the fixed-gap model and not a typical n-type sample. If the valence edge takes half of the shrinkage while the defect levels stay put, $\Delta E$ at 1.6 eV shifts by 0.36 eV, because two electrons are transferred. At 1200 K the mean charge difference there is only about 1.6, and $\Delta F$ shifts by 0.29 eV.

Devices also break the assumption of equilibrium. With an assumed barrier of 2.5 eV from vacancy to pair and an attempt rate of $10^{13}$ s$^{-1}$, the hop of one given neighbour takes about 3 ms at 1200 K and $10^{29}$ s at 300 K; with four neighbours the vacancy lasts a quarter as long. One barrier for all charge states is a simplification: in the model the hop at fixed charge $-3$ alone costs 2.80 eV, more than this barrier. If electronic entropy is neglected, the return hop has the barrier $2.5\ {\rm eV}-\Delta E$. At $E_F=2.9$ eV that is only 1.46 eV, and the return takes about 0.1 µs at 1200 K. Under these values the ratio reaches equilibrium in a long anneal at 1200 K, keeps adjusting as the sample cools, and freezes roughly when the faster of the two hops, with barrier $E_b$, takes longer than the time spent cooling through a temperature interval $k_BT^2/E_b$, over which its rate falls by a factor $e$. The temperature and Fermi level to insert are those at which it freezes, not those of the finished device. For uniform cooling to room temperature, the freezing temperature stays close to 1200 K if the cooling lasts no more than a few times the faster hop time at 1200 K, because the hops slow down quickly as the temperature falls.

## Implementation with supercells

1. Use the same cell, method and numerical settings for both defects, and check that their atom counts agree. No chemical potential is then needed.
2. Compute each relevant charge state and correct it before taking differences. For a point charge in a cubic cell of side $L$ and dielectric constant $\epsilon_r$, the leading correction is

$$
E_{\rm corr}(q)=+\frac{\alpha q^2}{2\epsilon_rL}\frac{e^2}{4\pi\epsilon_0},
$$

where $\alpha$ is the positive Madelung constant of the periodic array, found by Ewald summation (2.837 for a simple cubic array). With the inputs of the example set to $\epsilon_r=10$ and a cubic lattice constant of 4.36 Å, it is 0.234 eV for $|q|=1$ in a 64-site cell and 0.156 eV in a 216-site cell. The conversion receives $E_{\rm corr}(q')-E_{\rm corr}(q)$. This leading term cancels for $-1\to+1$, but for $-2\to-1$ in the smaller cell it is $0.234-0.937=-0.703$ eV.
3. Align the electrostatic potential of each charged cell with the bulk. An offset $\delta V_D$ in the electron energy reference enters as $q_D\,\delta V_D$, so it does not cancel in general.
4. At each $E_F$, minimise over charge for each defect separately, then subtract. Report $q$, $q'$ and $E_F$ with the conversion energy.
